# Why Crystallization Speed Peaks at Finite Undercooling: verification in Python

```python
"""Peak of the crystallization speed at finite undercooling.

Speed law: v(T) = v0 exp(-Q/(kB T)) [1 - exp(-dmu/(kB T))]
Result under test, for constant latent heat L and constant v0:
    1/T_peak = 1/Tm + (kB/L) ln(1 + L/Q)
Q: activation energy of a liquid-to-crystal jump (eV)
L: latent heat per atom (eV), Tm: melting temperature (K)
dmu: chemical potential of liquid minus crystal (eV)
cp_diff: heat capacity per atom, liquid minus crystal (eV/K)
power: exponent m of an optional prefactor (T/Tm)^m
Silicon-like inputs are rough typical values.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import minimize_scalar, brentq

kB = k_joule / charge
Tm = 1690.0
L0, Q0 = 0.5, 0.5
spacing, attempt = 0.14e-9, 15e12
v0 = spacing * attempt


def enthalpy_difference(T, L, cp_diff=0.0):
    return L - cp_diff * (Tm - T)


def reduced_drive(T, L, cp_diff=0.0):
    entropy = L / Tm - cp_diff * np.log(Tm / T)
    return (enthalpy_difference(T, L, cp_diff) - T * entropy) / (kB * T)


def speed(T, L=L0, Q=Q0):
    return v0 * np.exp(-Q / (kB * T)) * (-np.expm1(-reduced_drive(T, L)))


def log_speed(T, L=L0, Q=Q0, cp_diff=0.0, power=0.0):
    drive = reduced_drive(T, L, cp_diff)
    return (np.log(v0) - Q / (kB * T) + power * np.log(T / Tm)
            + np.log(-np.expm1(-drive)))


def numerical_peak(L=L0, Q=Q0, cp_diff=0.0, power=0.0, low=150.0):
    found = minimize_scalar(
        lambda T: -log_speed(T, L, Q, cp_diff, power),
        bounds=(low, Tm - 1e-3), method="bounded",
        options={"xatol": 1e-7, "maxiter": 1000})
    assert found.success
    return found.x


def formula_peak(L=L0, Q=Q0):
    return 1.0 / (1.0 / Tm + kB / L * np.log1p(L / Q))


def ring_current(drive, barrier=16.0, N=200):
    """Stationary current of diffusion on a tilted periodic landscape.

    Energies in kB T, period and diffusion constant equal to one."""
    x = np.arange(N + 1) / N
    U = barrier / 2 * (1 - np.cos(2 * np.pi * x)) - drive * x
    up = N**2 * np.exp(-np.diff(U) / 2)
    down = N**2 * np.exp(np.diff(U) / 2)
    W = np.zeros((N, N))
    for i in range(N):
        j = (i + 1) % N
        W[j, i] += up[i]
        W[i, i] -= up[i]
        W[i, j] += down[i]
        W[j, j] -= down[i]
    W[0] = 1.0
    source = np.zeros(N)
    source[0] = 1.0
    p = np.linalg.solve(W, source)
    top = N // 2
    return p[top] * up[top] - p[top + 1] * down[top]


def forward_escape_rate(drive, barrier=16.0):
    """High-barrier escape rate over the forward saddle only."""
    well = np.arcsin(drive / (np.pi * barrier)) / (2 * np.pi)
    saddle = 0.5 - well

    def U(x):
        return barrier / 2 * (1 - np.cos(2 * np.pi * x)) - drive * x
    curvature = 2 * np.pi**2 * barrier * np.cos(2 * np.pi * well)
    return curvature / (2 * np.pi) * np.exp(-(U(saddle) - U(well)))


# Net current against forward escape times the driving factor.
# The escape rate is asymptotic: its error at barrier 16 is 3 to 4 percent.
ring_results = []
for drive in (0.1, 0.7, 2.0):
    ratio = ring_current(drive) / forward_escape_rate(drive)
    factor = -np.expm1(-drive)
    assert abs(ratio / factor - 1) < 0.05
    ring_results.append((drive, ratio, factor))

# Position and height of the maximum for very different energy ratios.
for L, Q in ((0.5, 0.5), (0.5, 0.1), (0.2, 1.0), (0.1, 2.0), (1.0, 0.3)):
    T_num = numerical_peak(L, Q)
    assert abs(T_num - formula_peak(L, Q)) < 0.01
    height = (v0 * np.exp(-Q / (kB * Tm)) * (Q / (Q + L))**(Q / L)
              * L / (Q + L))
    assert abs(speed(T_num, L, Q) / height - 1) < 1e-8
    scan = speed(np.linspace(200, Tm, 3000), L, Q)
    turns = np.sum(np.diff(np.sign(np.diff(scan))) != 0)
    assert turns == 1

T_peak = formula_peak()
v_peak = speed(T_peak)

# Without activation, constant v0 and L give no interior maximum.
cold_grid = np.linspace(200, Tm, 300)
assert np.all(np.diff(speed(cold_grid, L0, 0.0)) < 0)
# Melting speed grows steadily with superheating.
hot_speed = speed(np.linspace(Tm, 2 * Tm, 300))
assert np.all(np.diff(hot_speed) < 0) and hot_speed[-1] < 0

# Curvature of ln v in inverse thermal energy at the maximum.
beta, step = 1 / (kB * T_peak), 0.01
values = [log_speed(1 / (kB * (beta + s * step))) for s in (-1, 0, 1)]
curvature = (values[0] - 2 * values[1] + values[2]) / step**2
assert abs(curvature / (-Q0 * (Q0 + L0)) - 1) < 1e-3

# Linearized driving factor, maximized directly.
linear = minimize_scalar(
    lambda T: Q0 / (kB * T) - np.log(reduced_drive(T, L0)),
    bounds=(150, Tm - 1e-3), method="bounded", options={"xatol": 1e-7})
T_linear = 1 / (1 / Tm + kB / Q0)
assert abs(linear.x - T_linear) < 0.01 and T_linear < T_peak

# General peak condition with heat-capacity difference and prefactor power.
for Q, c, m, low in ((0.5, 2 * kB, 0, 300), (0.5, -kB, 1, 300),
                     (0.0, 0.0, 0.5, 150), (0.0, 8 * kB, 0, 700)):
    T_num = numerical_peak(L0, Q, c, m, low)
    dh = enthalpy_difference(T_num, L0, c)
    left = -np.expm1(-reduced_drive(T_num, L0, c))
    assert abs(left * (dh + Q + m * kB * T_num) - dh) < 1e-5
T_no_barrier = numerical_peak(L0, 0.0, 0.0, 0.5)
T_vanishing_heat = numerical_peak(L0, 0.0, 8 * kB, 0.0, 700)
assert abs(T_vanishing_heat - (Tm - L0 / (8 * kB))) < 0.1


def slopes(T):
    """Relative change per kelvin of cooling, in percent."""
    gain = 100 * L0 / (kB * T**2) / np.expm1(reduced_drive(T, L0))
    loss = 100 * Q0 / (kB * T**2)
    return gain, loss


for T in (1600.0, 1200.0):
    gain, loss = slopes(T)
    direct = -100 * (log_speed(T + 0.1) - log_speed(T - 0.1)) / 0.2
    assert abs(direct - (gain - loss)) < 1e-5

# Temperature window in which the speed is within 5 percent of the maximum.
target = np.log(0.95 * v_peak)
T_low = brentq(lambda T: log_speed(T) - target, 800, T_peak)
T_high = brentq(lambda T: log_speed(T) - target, T_peak, Tm - 1e-3)
half_width = kB * T_peak**2 * np.sqrt(0.1 / (Q0 * (Q0 + L0)))

print(f"Tm = {Tm:.0f} K, L = {L0} eV, Q = {Q0} eV")
print(f"layer spacing = {spacing*1e9:.2f} nm")
print(f"attempt frequency = {attempt/1e12:.0f} THz")
print(f"prefactor v0 = {v0:.0f} m/s")
print(f"kB Tm = {kB*Tm:.4f} eV")
print(f"peak temperature, formula = {T_peak:.1f} K")
print(f"peak temperature, numerical = {numerical_peak():.1f} K")
print(f"undercooling at peak = {Tm-T_peak:.1f} K")
print(f"T_peak/Tm = {T_peak/Tm:.3f}")
print(f"peak speed = {v_peak:.2f} m/s")
print(f"dmu at peak = {kB*T_peak*reduced_drive(T_peak, L0):.4f} eV")
print(f"slope at Tm = {(speed(Tm-0.01)/0.01):.3f} m/s per K")
print("T (K) | exp(-Q/kBT) | driving factor | v (m/s)")
for T in (1690.0, 1650.0, 1550.0, T_peak, 1200.0, 1000.0, 800.0):
    mobility = np.exp(-Q0 / (kB * T))
    driving = abs(-np.expm1(-reduced_drive(T, L0)))
    print(f"{T:.0f} | {mobility:.5f} | {driving:.4f} | "
          f"{abs(speed(T)):.2f}")
print("T (K) | driving gain | mobility loss (% per K cooled)")
for T in (1600.0, T_peak, 1200.0):
    gain, loss = slopes(T)
    print(f"{T:.0f} | {gain:.3f} | {loss:.3f}")
print(f"within 5% of peak: {T_low:.0f} to {T_high:.0f} K")
print(f"5% half-width from curvature = {half_width:.0f} K")
print(f"peak with linearized drive = {T_linear:.0f} K")
print("landscape test: dmu/kBT | current/escape rate | factor")
for drive, ratio, factor in ring_results:
    print(f"{drive:.1f} | {ratio:.4f} | {factor:.4f}")
print(f"Q=0, v0 as sqrt(T): peak = {T_no_barrier:.0f} K")
print(f"Q=0, cp difference 8 kB: peak = {T_vanishing_heat:.0f} K")

# Size of neglected effects; material inputs are rough typical values.
for Q in (0.3, 0.7):
    print(f"Q = {Q} eV: peak = {formula_peak(L0, Q):.0f} K, "
          f"v = {speed(formula_peak(L0, Q), L0, Q):.1f} m/s")
print(f"prefactor as T: peak = {numerical_peak(power=1.0):.0f} K")
for c in (-0.5, 0.5):
    print(f"cp difference {c:+.1f} kB: peak = "
          f"{numerical_peak(cp_diff=c*kB):.0f} K")

density, conductivity = 5e28, 25.0
flux = v_peak * density * L0 * charge
print(f"atom density = {density:.0e} 1/m3, "
      f"conductivity = {conductivity:.0f} W/(m K)")
print(f"latent heat flux at peak = {flux:.2e} W/m2")
print(f"gradient to remove it = {flux/conductivity*1e-9:.2f} K/nm")

T_amorphous, L_amorphous = 1450.0, 0.35
drive_amorphous = L_amorphous / kB * (1 / T_peak - 1 / T_amorphous)
print(f"amorphous: melting {T_amorphous:.0f} K, "
      f"latent heat {L_amorphous} eV")
print(f"dmu/kBT at peak: amorphous {drive_amorphous:.3f}, "
      f"crystal {reduced_drive(T_peak, L0):.3f}")
print(f"v at amorphous melting point / peak v = "
      f"{speed(T_amorphous)/v_peak:.3f}")

dmu_volume = reduced_drive(T_peak, L0) * k_joule * T_peak * density
volume, duration = 100e-9 * 1e-6, 100e-9
print("nucleation: melt 100 nm x 1 mm2, held 100 ns at peak T")
for tension in (0.30, 0.35):
    work = 16 * np.pi * tension**3 / (3 * dmu_volume**2)
    work /= k_joule * T_peak
    nuclei = (density * attempt * np.exp(-Q0 / (kB * T_peak) - work)
              * volume * duration)
    print(f"tension {tension:.2f} J/m2: barrier {work:.0f} kBT, "
          f"nuclei {nuclei:.0e}")
print("success")
```

Printed output:

```
Tm = 1690 K, L = 0.5 eV, Q = 0.5 eV
layer spacing = 0.14 nm
attempt frequency = 15 THz
prefactor v0 = 2100 m/s
kB Tm = 0.1456 eV
peak temperature, formula = 1406.1 K
peak temperature, numerical = 1406.1 K
undercooling at peak = 283.9 K
T_peak/Tm = 0.832
peak speed = 16.95 m/s
dmu at peak = 0.0840 eV
slope at Tm = 0.138 m/s per K
T (K) | exp(-Q/kBT) | driving factor | v (m/s)
1690 | 0.03228 | 0.0000 | 0.00
1650 | 0.02970 | 0.0799 | 4.98
1550 | 0.02367 | 0.2666 | 13.26
1406 | 0.01614 | 0.5000 | 16.95
1200 | 0.00794 | 0.7539 | 12.58
1000 | 0.00302 | 0.9064 | 5.75
800 | 0.00071 | 0.9781 | 1.45
T (K) | driving gain | mobility loss (% per K cooled)
1600 | 1.064 | 0.227
1406 | 0.293 | 0.293
1200 | 0.132 | 0.403
within 5% of peak: 1325 to 1478 K
5% half-width from curvature = 76 K
peak with linearized drive = 1309 K
landscape test: dmu/kBT | current/escape rate | factor
0.1 | 0.0921 | 0.0952
0.7 | 0.4873 | 0.5034
2.0 | 0.8368 | 0.8647
Q=0, v0 as sqrt(T): peak = 967 K
Q=0, cp difference 8 kB: peak = 965 K
Q = 0.3 eV: peak = 1314 K, v = 92.9 m/s
Q = 0.7 eV: peak = 1461 K, v = 3.4 m/s
prefactor as T: peak = 1443 K
cp difference -0.5 kB: peak = 1405 K
cp difference +0.5 kB: peak = 1407 K
atom density = 5e+28 1/m3, conductivity = 25 W/(m K)
latent heat flux at peak = 6.79e+10 W/m2
gradient to remove it = 2.72 K/nm
amorphous: melting 1450 K, latent heat 0.35 eV
dmu/kBT at peak: amorphous 0.087, crystal 0.693
v at amorphous melting point / peak v = 0.982
nucleation: melt 100 nm x 1 mm2, held 100 ns at peak T
tension 0.30 J/m2: barrier 51 kBT, nuclei 5e-03
tension 0.35 J/m2: barrier 82 kBT, nuclei 4e-16
success
```
